# Heat removed and delivered per electron at a forward-biased Schottky contact: verification in Python

```python
"""
Heat carried by electrons through an isothermal forward-biased Schottky contact.
Result under test, per net electron (energies; metal Fermi level = 0):
    heat removed from semiconductor = phi - V + 2T
    heat delivered to metal         = phi + 2T
    difference                      = V   (charge times voltage)
phi: barrier top, V: bias energy, T: temperature as an energy.
Tests use units with hbar = electron mass = charge = 1 and T = 1.
The example uses eV, nm, cm, A, K with rough values for W on n-type Si(100).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import expit

# ---------- momentum-space sums with a tilted anisotropic mass tensor ----------
rot_a, rot_b = 0.6, 0.9
R1 = np.array([[np.cos(rot_a), -np.sin(rot_a), 0],
               [np.sin(rot_a), np.cos(rot_a), 0], [0, 0, 1]])
R2 = np.array([[np.cos(rot_b), 0, np.sin(rot_b)], [0, 1, 0],
               [-np.sin(rot_b), 0, np.cos(rot_b)]])
rotation = R1 @ R2
mass_tensor = rotation @ np.diag([0.92, 0.19, 0.19]) @ rotation.T
inverse_mass = np.linalg.inv(mass_tensor)
stretch = np.linalg.cholesky(mass_tensor)      # grid adapted to the ellipsoid
axis = np.linspace(-7, 7, 101)
step = axis[1] - axis[0]
grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
momentum = grid @ stretch.T
velocity = momentum @ inverse_mass
kinetic = 0.5 * np.sum(momentum * velocity, axis=1)
boltzmann = np.exp(-kinetic)
outflow = np.maximum(velocity[:, 0], 0) * boltzmann
cell = np.linalg.det(stretch) * step**3
flux_sum = 2 / (2 * np.pi)**3 * cell * outflow.sum()
flux_formula = np.sqrt(np.linalg.det(mass_tensor)
                       * inverse_mass[0, 0]) / (2 * np.pi**2)
mean_crossing = np.sum(outflow * kinetic) / outflow.sum()
# tolerances: grid error from the kink at zero normal velocity, order step^2/12
assert abs(flux_sum / flux_formula - 1) < 3e-3
assert abs(mean_crossing - 2) < 5e-3

# mean energy carried by bulk drift, scattering time ~ energy^r
bulk_energy = {}
for r in (-0.5, 1.5):
    weight = velocity[:, 0]**2 * np.maximum(kinetic, 1e-12)**r * boltzmann
    bulk_energy[r] = np.sum(weight * kinetic) / weight.sum()
    assert abs(bulk_energy[r] - (2.5 + r)) < 5e-3
del grid, momentum, velocity, kinetic, boltzmann, outflow, weight


# ---------- heats from the entropy of the two electron reservoirs ----------
def level_entropy(f):
    return -(f * np.log(f) + (1 - f) * np.log1p(-f))


def heats_from_entropy(phi, bias, transmission):
    """Move a few electrons level by level; heat = T times entropy change."""
    above = np.arange(0.005, 40, 0.01)         # energy above barrier top
    f_semi = expit(-(phi + above - bias))
    f_metal = expit(-(phi + above))
    moved = 1e-5 * transmission(above) * (f_semi - f_metal)
    number = np.sum(above * moved)             # crossing states grow as energy
    heat = []
    for f in (f_semi, f_metal):
        change = (level_entropy(f + moved) - level_entropy(f - moved)) / 2
        heat.append(np.sum(above * change) / number)
    return heat


removed, delivered = heats_from_entropy(15.0, 3.0, lambda e: np.ones_like(e))
assert abs(removed - (15 - 3 + 2)) < 1e-4
assert abs(delivered - (15 + 2)) < 1e-4
assert abs(delivered - removed - 3) < 1e-6
# energy-dependent transmission changes each heat but not the difference
removed_t, delivered_t = heats_from_entropy(15.0, 3.0, lambda e: e**2 / (1 + e**2))
assert abs(removed_t - 14) > 0.1
assert abs(delivered_t - removed_t - 3) < 1e-6

# ---------- leading degeneracy correction against Fermi-Dirac quadrature ----------
z_semi, z_metal = np.exp(-4.0), np.exp(-6.0)


def net_occupation(e):
    return expit(-(e + 4.0)) - expit(-(e + 6.0))


mean_fd = (quad(lambda e: e**2 * net_occupation(e), 0, 60)[0]
           / quad(lambda e: e * net_occupation(e), 0, 60)[0])
assert abs(mean_fd - 2 - (z_semi + z_metal) / 4) < 1e-4

# ---------- tunnelling exponent, eV and nm ----------
q, kB, hbar, me = const.e, const.k, const.hbar, const.m_e
hbar2_2m = hbar**2 / (2 * me) / q * 1e18       # eV nm^2


def tunnel_exponent(potential, x, energy, mass):
    root = np.sqrt(np.maximum(potential - energy, 0) * mass / hbar2_2m)
    return 2 * trapezoid(root, x)


x_test = np.linspace(-30, 30, 6001)
curvature, depth = 2e-4, 0.05
exponent_parabola = np.pi * depth * np.sqrt(0.19 / hbar2_2m / curvature)
assert abs(tunnel_exponent(-curvature * x_test**2, x_test, -depth, 0.19)
           / exponent_parabola - 1) < 1e-3

# ---------- worked example: rough values, W on n-type Si(100) ----------
phi, bias, temp = 0.65, 0.30, 300.0            # eV, V, K
doping, eps_r = 1e16, 11.7                     # cm^-3, relative permittivity
m_long, m_trans = 0.92, 0.19                   # electron masses
mobility, layer_um, kappa = 1200.0, 5.0, 1.5   # cm2/Vs, um, W/(cm K)
hole_diff, n_intrinsic = 12.0, 1e10            # cm2/s, cm^-3
T = kB * temp / q
hartree = const.physical_constants["Hartree energy in eV"][0]

heat_semi, heat_metal = phi - bias + 2 * T, phi + 2 * T
flux_mass = 2 * m_trans + 4 * np.sqrt(m_long * m_trans)
richardson = flux_mass * q * me * kB**2 / (2 * np.pi**2 * hbar**3) * 1e-4


def current(temperature):
    t = kB * temperature / q
    return richardson * temperature**2 * np.exp(-phi / t) * np.expm1(bias / t)


J = current(temp)
n_band = 12 * (me * kB * temp / (2 * np.pi * hbar**2))**1.5 \
    * np.sqrt(m_long * m_trans**2) * 1e-6      # cm^-3
delta = T * np.log(n_band / doping)
bending = phi - bias - delta
eps = eps_r * const.epsilon_0
width = np.sqrt(2 * eps * bending / (q * doping * 1e6)) * 1e9   # nm
field = 2 * bending / width                                      # V/nm
image = q / (16 * np.pi * eps) * 1e9                             # eV nm

# barrier with image force; energies measured from its rounded top
x = np.linspace(0.05, width, 7000)
bare = -field * x + bending * (x / width)**2
rounded = bare - image / x
lowering = -rounded.max()
rounded = rounded + lowering
depths = np.linspace(0, bending - lowering, 250)
exponents = np.array([tunnel_exponent(rounded, x, -d, m_trans) for d in depths])
normal = np.linspace(-depths[-1], 30 * T, 20001)
# above the top: mirrored exponent, as for an inverted parabola
# reflection in the steep image-force well and at the metal is left out; for this
# mass it outweighs the terms kept, raising both heats and lowering the current
passage = expit(np.sign(normal) * np.interp(np.abs(normal), depths, exponents))
emission = passage * np.exp(-normal / T)
tunnel_current = trapezoid(emission, normal) / T
tunnel_shift = trapezoid(emission * normal, normal) / trapezoid(emission, normal) - T

degeneracy = T * (np.exp(-(phi - bias) / T) + np.exp(-phi / T)) / 4
x_bare = np.linspace(0, width, 7000)
bare_full = -field * x_bare + bending * (x_bare / width)**2
v_diff = mobility * T / (trapezoid(np.exp(bare_full / T), x_bare) * 1e-7)
v_emit = richardson * temp**2 / (q * n_band)
fermi_drop = T * np.log(1 + v_emit / v_diff)
layer_cm = layer_um * 1e-4
sheet = layer_cm / (q * doping * mobility)     # ohm cm2
hole_current = q * hole_diff * n_intrinsic**2 / (doping * layer_cm) * np.expm1(bias / T)
lattice_drop = J * heat_semi * layer_cm / kappa


def show(label, value, unit, form=".4f"):
    print(f"{label}: {value:{form}} {unit}")


print("TESTS (energies in units of T)")
show("mean crossing energy, tilted mass tensor", mean_crossing, "T")
show("flux sum / flux formula", flux_sum / flux_formula, "")
show("bulk carried energy, r=-1/2", bulk_energy[-0.5], "T")
show("bulk carried energy, r=3/2", bulk_energy[1.5], "T")
print(f"entropy route, phi=15 V=3: removed {removed:.5f}, delivered {delivered:.5f} T")
print(f"same, filtered transmission: removed {removed_t:.5f}, delivered {delivered_t:.5f} T")
print("INPUTS (rough, W on n-Si(100))")
print(f"barrier {phi} eV, bias {bias} V, temperature {temp} K, doping {doping:.0e} cm^-3")
print(f"masses {m_long}, {m_trans} m_e; relative permittivity {eps_r}")
print(f"mobility {mobility} cm2/Vs, layer {layer_um} um, heat conductivity {kappa} W/(cm K)")
print(f"hole diffusivity {hole_diff} cm2/s, intrinsic density {n_intrinsic:.0e} cm^-3")
print("RESULTS")
show("thermal energy kT", T, "eV", ".5f")
show("heat removed from semiconductor", heat_semi, "eV per electron")
show("heat delivered to metal", heat_metal, "eV per electron")
show("the same, removed", heat_semi / hartree, "hartree", ".5f")
show("the same, delivered", heat_metal / hartree, "hartree", ".5f")
show("heat removed / electrical work", heat_semi / bias, "")
for v in (0.1, 0.2):
    show(f"heat removed at {v} V", phi - v + 2 * T, "eV per electron")
show("Richardson constant from masses", richardson, "A/(cm2 K2)", ".1f")
show("current density", J, "A/cm2", ".2f")
show("heat flux out of semiconductor", J * heat_semi, "W/cm2", ".2f")
show("heat flux into metal", J * heat_metal, "W/cm2", ".2f")
show("electrical power", J * bias, "W/cm2", ".2f")
show("band density of states", n_band, "cm^-3", ".3e")
show("bulk band edge above Fermi level", delta, "eV")
show("remaining band bending = depletion heat without phonon drag, r=-1/2", bending, "eV")
show("depletion heat without phonon drag, r=3/2", bending - 2 * T, "eV")
show("heat entering with bulk current without phonon drag, r=-1/2", delta + 2 * T, "eV")
print("NEGLECTED EFFECTS")
show("depletion width", width, "nm", ".1f")
show("peak field", field * 1e4, "kV/cm", ".1f")
show("image lowering of barrier", lowering * 1e3, "meV", ".2f")
show("current factor from image lowering", np.exp(lowering / T), "", ".2f")
show("semiclassical barrier-top shift of both heats (no reflection in image well or at metal)", tunnel_shift * 1e3, "meV", ".2f")
show("semiclassical barrier-top current factor (no reflection in image well or at metal)", tunnel_current, "", ".3f")
show("degeneracy shift of both heats", degeneracy, "eV", ".2e")
show("emission velocity", v_emit, "cm/s", ".2e")
show("diffusion velocity, barrier without image force", v_diff, "cm/s", ".2e")
show("Fermi-level drop in depletion layer, barrier without image force", fermi_drop * 1e3, "meV", ".2f")
show("current factor from diffusion, barrier without image force", 1 / (1 + v_emit / v_diff), "", ".3f")
show("voltage drop in layer", J * sheet * 1e3, "mV", ".2f")
show("hole current / electron current", hole_current / J, "", ".1e")
show("lattice temperature difference across layer", lattice_drop * 1e3, "mK", ".2f")
show("400 K: heat removed", phi - bias + 2 * kB * 400 / q, "eV per electron")
show("400 K: current density at same junction bias, no diffusion limit", current(400.0), "A/cm2", ".0f")
show("400 K: layer drop at unchanged mobility, no diffusion limit", current(400.0) * sheet, "V", ".2f")
print("tests ok")
```

Printed output:

```
TESTS (energies in units of T)
mean crossing energy, tilted mass tensor: 2.0000 T
flux sum / flux formula: 1.0000 
bulk carried energy, r=-1/2: 2.0000 T
bulk carried energy, r=3/2: 4.0000 T
entropy route, phi=15 V=3: removed 13.99999, delivered 16.99999 T
same, filtered transmission: removed 14.46938, delivered 17.46938 T
INPUTS (rough, W on n-Si(100))
barrier 0.65 eV, bias 0.3 V, temperature 300.0 K, doping 1e+16 cm^-3
masses 0.92, 0.19 m_e; relative permittivity 11.7
mobility 1200.0 cm2/Vs, layer 5.0 um, heat conductivity 1.5 W/(cm K)
hole diffusivity 12.0 cm2/s, intrinsic density 1e+10 cm^-3
RESULTS
thermal energy kT: 0.02585 eV
heat removed from semiconductor: 0.4017 eV per electron
heat delivered to metal: 0.7017 eV per electron
the same, removed: 0.01476 hartree
the same, delivered: 0.02579 hartree
heat removed / electrical work: 1.3390 
heat removed at 0.1 V: 0.6017 eV per electron
heat removed at 0.2 V: 0.5017 eV per electron
Richardson constant from masses: 246.6 A/(cm2 K2)
current density: 29.28 A/cm2
heat flux out of semiconductor: 11.76 W/cm2
heat flux into metal: 20.55 W/cm2
electrical power: 8.78 W/cm2
band density of states: 2.744e+19 cm^-3
bulk band edge above Fermi level: 0.2047 eV
remaining band bending = depletion heat without phonon drag, r=-1/2: 0.1453 eV
depletion heat without phonon drag, r=3/2: 0.0936 eV
heat entering with bulk current without phonon drag, r=-1/2: 0.2564 eV
NEGLECTED EFFECTS
depletion width: 137.1 nm
peak field: 21.2 kV/cm
image lowering of barrier: 16.04 meV
current factor from image lowering: 1.86 
semiclassical barrier-top shift of both heats (no reflection in image well or at metal): -1.10 meV
semiclassical barrier-top current factor (no reflection in image well or at metal): 1.021 
degeneracy shift of both heats: 8.53e-09 eV
emission velocity: 5.05e+06 cm/s
diffusion velocity, barrier without image force: 2.24e+07 cm/s
Fermi-level drop in depletion layer, barrier without image force: 5.25 meV
current factor from diffusion, barrier without image force: 0.816 
voltage drop in layer: 7.61 mV
hole current / electron current: 1.4e-07 
lattice temperature difference across layer: 3.92 mK
400 K: heat removed: 0.4189 eV per electron
400 K: current density at same junction bias, no diffusion limit: 1536 A/cm2
400 K: layer drop at unchanged mobility, no diffusion limit: 0.40 V
tests ok
```
